**Multiplexed heralded photon sources: one minus the probability that all fail**

For N independent sources with success probabilities p_k, ideal multiplexing delivers one photon with probability P = 1 − ∏(1 − p_k). Here p = x(1 − x) is the probability of exactly one pair, x = tanh²r, and r is the squeezing parameter. The program asserts the pair-number law against direct evolution with the two-mode Hamiltonian, and the product formula against an explicit sum over the joint outcomes of three unequal sources. A simulation of pair creation, detection, routing and loss agrees with the ideal, threshold-detector and lossy-switch formulas within sampling error. Further assertions cover the required number of sources, the penalty from shared pump noise, the many-mode limit and the Kerr coefficients. For x = 0.1 and 32 sources the output gives P = 0.951, while a switch loss of 0.5 dB per stage lowers delivery to 0.535. Threshold heralds of 90 percent efficiency, with lossless switches, give 0.849.

## Verification by program

```python
"""Success probability of ideally multiplexed heralded photon sources.

Result under test: P = 1 - product(1 - p_k), the chance that at least one
of N independent sources succeeds. For equal sources P = 1 - (1 - p)**N.
p: chance that one source makes exactly one pair, p = x*(1 - x)
x: tanh(r)**2, where r is the squeezing parameter of the pair source
eta: herald detector efficiency; N: number of sources
Algebra uses hbar = 1. Material and device inputs are rough typical values.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar


def evolved_pair_amplitudes(r, levels=16):
    """Evolve vacuum with the two-mode Hamiltonian in a finite Fock space."""
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    pair_lower = np.kron(lower, lower)
    state = expm(r * (pair_lower.T - pair_lower))[:, 0]
    return np.diag(state.reshape(levels, levels))


def multiplexed(p, n):
    return 1 - (1 - p)**n


def single_pair_probability(r):
    x = np.tanh(r)**2
    return x * (1 - x)


# Inputs of the worked example
N = 32
x = 0.1
target = 0.99
eta = 0.9
stage_loss_db = 0.5
pump_rms = 0.10
pump_nm, signal_nm = 1550.0, 1540.0
gap_ev = 1.12
kerr_n2 = 5e-18        # m^2/W
tpa_beta = 5e-12       # m/W
dark_rate = 100.0      # 1/s
window_ns = 1.0
temperature = 300.0    # K

r = math.atanh(math.sqrt(x))
p = x * (1 - x)
P = multiplexed(p, N)

# Pair-number law from direct quantum evolution
amplitudes = evolved_pair_amplitudes(r)
numbers = np.arange(len(amplitudes))
assert np.allclose(amplitudes**2, (1 - x) * x**numbers, atol=1e-8)
assert abs(amplitudes[1]**2 - p) < 1e-8

# Three unequal sources: sum the joint outcomes containing a success
xs = np.array([0.05, 0.10, 0.20])
states = [evolved_pair_amplitudes(math.atanh(math.sqrt(v))) for v in xs]
joint = np.einsum('i,j,k->ijk', *states)**2
indices = np.indices(joint.shape)
any_single = np.any(indices == 1, axis=0)
direct_three = joint[any_single].sum()
ps = xs * (1 - xs)
formula_three = 1 - np.prod(1 - ps)
first_success = sum(ps[k] * np.prod(1 - ps[:k]) for k in range(3))
assert abs(direct_three - formula_three) < 1e-8
assert abs(first_success - direct_three) < 1e-8

# Best single-source probability, and source counts from binomial sums
best = minimize_scalar(lambda v: -evolved_pair_amplitudes(
    math.atanh(math.sqrt(v)), 24)[1]**2, bounds=(0.3, 0.7),
    method='bounded', options={'xatol': 1e-4})
assert abs(best.x - 0.5) < 2e-3
assert abs(-best.fun - 0.25) < 1e-4


def sources_by_sum(prob, goal):
    n = 1
    while sum(math.comb(n, k) * prob**k * (1 - prob)**(n - k)
              for k in range(1, n + 1)) < goal:
        n += 1
    return n


def sources_by_log(prob, goal):
    return math.ceil(math.log(1 - goal) / math.log(1 - prob))


needed = sources_by_log(p, target)
needed_best = sources_by_log(0.25, target)
assert needed == sources_by_sum(p, target)
assert needed_best == sources_by_sum(0.25, target)

# Threshold heralds, and loss in a binary switch tree
p_click = eta * x / (1 - x * (1 - eta))
purity = (1 - x) * (1 - x * (1 - eta))
P_click = multiplexed(p_click, N)
P_threshold_single = P_click * purity
stages = np.arange(7)
sizes = 2**stages
ideal_table = multiplexed(p, sizes)
transmission = 10**(-stage_loss_db * stages / 10)
delivered_table = ideal_table * transmission
best_size = sizes[np.argmax(delivered_table)]

# Simulate pair creation, detection, routing and photon loss
rng = np.random.default_rng(2718)
cycles = 100000
pairs = rng.geometric(1 - x, size=(cycles, N)) - 1
success = pairs == 1
routed = success.any(axis=1)
simulated_P = routed.mean()
clicks = rng.random((cycles, N)) < 1 - (1 - eta)**pairs
chosen = clicks.argmax(axis=1)
output = pairs[np.arange(cycles), chosen]
simulated_threshold = np.mean(clicks.any(axis=1) & (output == 1))
stage_pass = 10**(-stage_loss_db / 10)
survives = np.all(rng.random((cycles, 5)) < stage_pass, axis=1)
simulated_lossy = np.mean(routed & survives)


def sampling_tolerance(prob):
    return 5 * math.sqrt(prob * (1 - prob) / cycles)


assert abs(simulated_P - P) < sampling_tolerance(P)
assert (abs(simulated_threshold - P_threshold_single)
        < sampling_tolerance(P_threshold_single))
assert (abs(simulated_lossy - delivered_table[5])
        < sampling_tolerance(delivered_table[5]))

# Common pump fluctuation: r is taken as proportional to pump power,
# which holds for a phase-matched, undepleted pump
nodes, weights = np.polynomial.hermite.hermgauss(40)
relative_power = 1 + math.sqrt(2) * pump_rms * nodes
weights = weights / math.sqrt(math.pi)
varying_p = single_pair_probability(r * relative_power)
mean_p = np.sum(weights * varying_p)
P_common = np.sum(weights * multiplexed(varying_p, N))
P_separate = multiplexed(mean_p, N)
assert P_common < P_separate

# Many weak spectral modes at the same mean pair number
mean_pairs = x / (1 - x)
mode_mean = mean_pairs / 1024
mode_x = mode_mean / (1 + mode_mean)
distribution = (1 - mode_x) * mode_x**np.arange(16)
for _ in range(10):
    distribution = np.convolve(distribution, distribution)[:16]
p_poisson = mean_pairs * math.exp(-mean_pairs)
assert abs(distribution[1] - p_poisson) < 1e-4
P_poisson = multiplexed(p_poisson, N)

# Kerr coefficients for a weak sideband beside a unit pump
theta = 2 * np.pi * np.arange(64) / 64
small = 1e-5


def signal_component(field):
    return np.mean(np.abs(field)**2 * field * np.exp(-1j * theta))


idler = small * np.exp(0.7j)
cross_factor = signal_component(1 + small * np.exp(1j * theta)) / small
pair_factor = (signal_component(1 + idler * np.exp(-1j * theta))
               / np.conj(idler))
assert abs(cross_factor - 2) < 1e-6
assert abs(pair_factor - 1) < 1e-6

# Photon energies and some neglected effects (free-carrier absorption,
# which depends on pulse duration, is not estimated)
ev_nm = const.h * const.c / const.e * 1e9
idler_nm = 1 / (2 / pump_nm - 1 / signal_nm)
pump_ev, signal_ev, idler_ev = (
    ev_nm / wave for wave in (pump_nm, signal_nm, idler_nm))
assert abs(2 * pump_ev - signal_ev - idler_ev) < 1e-10
assert pump_ev < gap_ev < pump_ev + signal_ev
k0 = 2 * math.pi / (pump_nm * 1e-9)
intensity_length = r / (k0 * kerr_n2)
tpa_exponent = 2 * tpa_beta * intensity_length
tpa_loss = 1 - math.exp(-tpa_exponent)
dark_any = -math.expm1(-N * dark_rate * window_ns * 1e-9)
thermal_ratio = signal_ev * const.e / (const.k * temperature)
thermal_number = 1 / math.expm1(thermal_ratio)

print(f"pump wavelength: {pump_nm:.1f} nm")
print(f"signal wavelength: {signal_nm:.1f} nm")
print(f"idler wavelength: {idler_nm:.2f} nm")
print(f"pump photon energy: {pump_ev:.4f} eV")
print(f"signal photon energy: {signal_ev:.4f} eV")
print(f"idler photon energy: {idler_ev:.4f} eV")
print(f"pump plus signal energy: {pump_ev + signal_ev:.4f} eV")
print(f"silicon gap, rough input: {gap_ev:.2f} eV")
print(f"number of sources N: {N} (count)")
print(f"x: {x:.3f} (dimensionless)")
print(f"squeezing r: {r:.4f} (dimensionless)")
print(f"no-pair probability: {1 - x:.4f} (probability)")
print(f"one-pair probability p: {p:.4f} (probability)")
print(f"two-or-more-pair probability: {x**2:.4f} (probability)")
print(f"all sources fail: {(1 - p)**N:.5f} (probability)")
print(f"ideal multiplexed success: {P:.5f} (probability)")
print(f"simulated ideal success: {simulated_P:.4f} (probability)")
print(f"mean number of successes Np: {N * p:.3f} (count)")
print(f"target success: {target:.2f} (probability)")
print(f"sources needed at this p: {needed} (count)")
print(f"sources needed at p=1/4: {needed_best} (count)")
print("unequal test p:", np.round(ps, 4), "(probability)")
print(f"unequal test success: {direct_three:.6f} (probability)")
print(f"switch loss per stage, rough: {stage_loss_db:.2f} dB")
for size, ideal, delivered in zip(sizes, ideal_table, delivered_table):
    print(f"N={size}: ideal {ideal:.4f}, "
          f"after switches {delivered:.4f} (probability)")
print(f"best listed tree size: {best_size} (count)")
print(f"transmission at N=32: {transmission[5]:.4f} (fraction)")
print(f"herald efficiency, rough: {eta:.2f} (fraction)")
print(f"threshold click, one source: {p_click:.5f} (probability)")
print(f"any threshold click: {P_click:.5f} (probability)")
print(f"one pair given click q: {purity:.4f} (probability)")
print(f"threshold single output: {P_threshold_single:.4f} (probability)")
print(f"common pump rms, rough: {100 * pump_rms:.1f} percent")
print(f"mean p with pump noise: {mean_p:.5f} (probability)")
print(f"success, common noise: {P_common:.5f} (probability)")
print(f"success, separate noise: {P_separate:.5f} (probability)")
print(f"mean pair number: {mean_pairs:.4f} (count)")
print(f"many-mode one-pair p: {p_poisson:.5f} (probability)")
print(f"many-mode success: {P_poisson:.5f} (probability)")
print(f"Kerr index n2, rough: {kerr_n2:.1e} m^2/W")
print(f"absorption beta, rough: {tpa_beta:.1e} m/W")
print(f"pump intensity times length: {intensity_length:.3e} W/m")
print(f"signal absorption exponent: {tpa_exponent:.4f} (dimensionless)")
print(f"full-length signal loss: {tpa_loss:.4f} (fraction)")
print(f"dark rate per detector, rough: {dark_rate:.0f} 1/s")
print(f"herald window, rough: {window_ns:.1f} ns")
print(f"any dark count in window: {dark_any:.2e} (probability)")
print(f"temperature: {temperature:.0f} K")
print(f"thermal signal photons: {thermal_number:.2e} (count per mode)")
print("done: every assertion held")
```

Running it gives:

```
pump wavelength: 1550.0 nm
signal wavelength: 1540.0 nm
idler wavelength: 1560.13 nm
pump photon energy: 0.7999 eV
signal photon energy: 0.8051 eV
idler photon energy: 0.7947 eV
pump plus signal energy: 1.6050 eV
silicon gap, rough input: 1.12 eV
number of sources N: 32 (count)
x: 0.100 (dimensionless)
squeezing r: 0.3275 (dimensionless)
no-pair probability: 0.9000 (probability)
one-pair probability p: 0.0900 (probability)
two-or-more-pair probability: 0.0100 (probability)
all sources fail: 0.04890 (probability)
ideal multiplexed success: 0.95110 (probability)
simulated ideal success: 0.9511 (probability)
mean number of successes Np: 2.880 (count)
target success: 0.99 (probability)
sources needed at this p: 49 (count)
sources needed at p=1/4: 17 (count)
unequal test p: [0.0475 0.09   0.16  ] (probability)
unequal test success: 0.271909 (probability)
switch loss per stage, rough: 0.50 dB
N=1: ideal 0.0900, after switches 0.0900 (probability)
N=2: ideal 0.1719, after switches 0.1532 (probability)
N=4: ideal 0.3143, after switches 0.2496 (probability)
N=8: ideal 0.5297, after switches 0.3750 (probability)
N=16: ideal 0.7789, after switches 0.4914 (probability)
N=32: ideal 0.9511, after switches 0.5348 (probability)
N=64: ideal 0.9976, after switches 0.5000 (probability)
best listed tree size: 32 (count)
transmission at N=32: 0.5623 (fraction)
herald efficiency, rough: 0.90 (fraction)
threshold click, one source: 0.09091 (probability)
any threshold click: 0.95264 (probability)
one pair given click q: 0.8910 (probability)
threshold single output: 0.8488 (probability)
common pump rms, rough: 10.0 percent
mean p with pump noise: 0.09019 (probability)
success, common noise: 0.94479 (probability)
success, separate noise: 0.95143 (probability)
mean pair number: 0.1111 (count)
many-mode one-pair p: 0.09943 (probability)
many-mode success: 0.96496 (probability)
Kerr index n2, rough: 5.0e-18 m^2/W
absorption beta, rough: 5.0e-12 m/W
pump intensity times length: 1.616e+10 W/m
signal absorption exponent: 0.1616 (dimensionless)
full-length signal loss: 0.1492 (fraction)
dark rate per detector, rough: 100 1/s
herald window, rough: 1.0 ns
any dark count in window: 3.20e-06 (probability)
temperature: 300 K
thermal signal photons: 2.99e-14 (count per mode)
done: every assertion held
```
